# The angular gap in a fivefold twin of diamond

## Problem

Small diamond crystals grown by chemical vapour deposition can contain five twinned parts arranged around a common line. Model such a particle by five equal regular tetrahedra of unstrained diamond with edge length $L$. All five share one edge, and each is the mirror image of its neighbour in the {111} face that they share. The pieces are rigid and their faces flat.

(a) Show that a regular tetrahedron can be cut from a cubic crystal with all its faces on {111} planes, and find the angle $\theta$ between two faces, measured inside the tetrahedron.

(b) Diamond has two kinds of spacing between neighbouring (111) atomic layers. In which of them can a mirror plane lie so that every atom beside it keeps its four bonds, with their lengths and angles?

(c) Show that five tetrahedra fit around the edge, that six do not, and that five leave a gap $\delta$ of about 7.36 degrees. Find $\cos\delta$ as a fraction.

(d) Find the distance $w$ between the two free outer vertices in terms of $L$, and evaluate it for $L=500$ nm. Compare it with the {111} lattice spacing, using a rough lattice parameter $a=0.36$ nm.

(e) Suppose that the gap is closed by stretching all angles about the common edge by the same factor. Find the strain, and estimate the stress with a rough longitudinal stiffness of 1200 GPa.

## Solution

### (a) The tetrahedron and its dihedral angle

Take a cube with corners at $(\pm1,\pm1,\pm1)$, its edges along the crystal axes, and choose four alternate corners:

$$A=(1,1,1),\quad B=(1,-1,-1),\quad C=(-1,1,-1),\quad D=(-1,-1,1).$$

The difference of any two has one zero component and two components of magnitude 2; for example, $A-B=(0,2,2)$. All six edges therefore lie along ⟨110⟩ directions and have the same length, $2\sqrt2$, so the tetrahedron is regular.

Substituting the corners shows that the faces lie on the planes

$$
\begin{aligned}
ABC:&\quad x+y-z=1, & ABD:&\quad x-y+z=1,\\
ACD:&\quad -x+y+z=1, & BCD:&\quad -x-y-z=1.
\end{aligned}
$$

The coefficients of $x,y,z$ are the components of a normal vector. They all have magnitude 1, so every face is a {111} plane.

Let $AB$ be the common edge and $M=(1,0,0)$ its midpoint. The vectors from $M$ to the other two vertices are

$$\overrightarrow{MC}=(-2,1,-1),\qquad \overrightarrow{MD}=(-2,-1,1).$$

Both have zero scalar product with the edge direction $(0,1,1)$. They lie in the two faces that meet at $AB$ and are perpendicular to $AB$, so the angle between them is the interior dihedral angle $\theta$.

For a general edge length $L$, the distance $h=|MC|=|MD|$ is the height of an equilateral triangle:

$$h^2=L^2-\left(\frac L2\right)^2=\frac34L^2 .$$

The third side of triangle $MCD$ is the edge $CD$, of length $L$. The law of cosines gives

$$L^2=2h^2-2h^2\cos\theta .$$

Solving for the cosine and inserting $h^2$,

$$\cos\theta=1-\frac{L^2}{2h^2}=1-\frac{L^2}{\tfrac32L^2}=1-\frac23=\frac13 .$$

Hence $\theta=70.5288^\circ$. The same two planes also enclose the supplementary angle $180^\circ-\theta$, but that wedge lies outside the tetrahedron.

### (b) Where the twin plane lies

Along [111], one of the two face-centred cubic sublattices of diamond has its atomic layers at heights $ka/\sqrt3$, with $k$ an integer. The other sublattice is displaced by $(a/4)(1,1,1)$, so its layers lie higher by the bond length $b=\sqrt3a/4$. The spacings between successive layers therefore alternate between

$$b=\frac{\sqrt3}{4}a\qquad\text{and}\qquad
\frac{a}{\sqrt3}-\frac{\sqrt3}{4}a=\frac{4a-3a}{4\sqrt3}=\frac{a}{4\sqrt3}=\frac b3 .$$

Each atom has one bond along the normal, across the wide spacing, and three inclined bonds across the narrow one.

Put the mirror halfway across the wide spacing. An atom at distance $b/2$ below the mirror has its image at $b/2$ above it, on the same normal. The two are separated by $b$ and form the normal bond. The three inclined bonds of each atom stay on its own side of the mirror, so their lengths are unchanged, as are their angles with one another and with the normal bond. The twin plane thus leaves the nearest-neighbour bonding intact.

A mirror anywhere inside the narrow spacing lies less than $b/3$ above the layer below it. Each atom of that layer would then be less than $2b/3$ from its image, which is too close for a diamond bond; at the halfway position the distance is $b/3$. Inside the wide spacing, only the halfway position gives the separation $b$. The twin plane must therefore pass through the midpoints of the normal bonds.

This argument concerns a flat boundary away from the common edge. It does not determine the arrangement of atoms along that edge. Nor does it make the boundary free of energy: more distant neighbours are arranged differently from those in the perfect crystal.

### (c) The gap

Reflection in a face containing $AB$ leaves $AB$ in place and preserves all lengths and angles. The reflected tetrahedron lies on the other side of the shared face and has the same dihedral angle at $AB$. Seen along the edge, successive tetrahedra occupy adjacent sectors of angle $\theta$.

Five sectors fit without overlap if $\theta<72^\circ$; six fail to fit if $\theta>60^\circ$. To compare cosines, $x=\cos72^\circ$ is needed. The five unit vectors spaced by $72^\circ$ add to zero, so their components along one of them give

$$1+2\cos72^\circ+2\cos144^\circ=0 .$$

With $\cos144^\circ=2x^2-1$ this becomes $4x^2+2x-1=0$, whose positive root is

$$x=\frac{\sqrt5-1}{4}=0.309017 .$$

Therefore

$$\cos72^\circ<\frac13<\frac12=\cos60^\circ .$$

The cosine decreases between $0$ and $180^\circ$, so $60^\circ<\theta<72^\circ$. Five tetrahedra leave a positive gap, while six would need $423.1727^\circ$ and must overlap. The gap is

$$\boxed{\;\delta=360^\circ-5\theta=360^\circ-352.6439^\circ=7.3561^\circ\;}$$

or $0.12839$ rad.

For the closed form, use the double- and triple-angle formulas with $\cos\theta=1/3$:

$$
\begin{aligned}
\cos2\theta&=2\cos^2\theta-1=\frac29-1=-\frac79,\\
\cos3\theta&=4\cos^3\theta-3\cos\theta=\frac4{27}-1=-\frac{23}{27}.
\end{aligned}
$$

The identity $\cos5\theta+\cos\theta=2\cos3\theta\cos2\theta$ then gives

$$
\cos5\theta
=2\left(-\frac{23}{27}\right)\left(-\frac79\right)-\frac13
=\frac{322}{243}-\frac{81}{243}
=\frac{241}{243}.
$$

Since $\delta=2\pi-5\theta$, its cosine equals $\cos5\theta$. The bounds on $\theta$ also give $0<\delta<60^\circ$, which selects the principal value:

$$\delta=\arccos\frac{241}{243}.$$

The gap can also be measured without using the dihedral angle. Points were spaced evenly on a small circle around the common edge, and each was examined to see which tetrahedra contained it. With 3600 points the uncovered part was $7.400^\circ$; with 36000 it was $7.360^\circ$. The angular steps are $0.1^\circ$ and $0.01^\circ$, so each value agrees with $7.3561^\circ$ to within one step. No point lay in more than one of the five tetrahedra, whereas adding a sixth produced double coverage.

The angle does not depend on $L$ or $a$. Uniform thermal expansion of a cubic crystal multiplies all lengths by the same factor and leaves $\delta$ unchanged. A strain that changes the tetrahedron's shape can change it.

### (d) The width of the opening

The two free outer vertices both lie at distance $h$ from $M$, in the plane perpendicular to the common edge. They form an isosceles triangle with apex angle $\delta$. Bisecting that triangle gives

$$w=2h\sin\frac\delta2=\sqrt3\,L\sin\frac\delta2 .$$

From the half-angle formula,

$$\sin^2\frac\delta2=\frac{1-\cos\delta}{2}
=\frac12\left(1-\frac{241}{243}\right)=\frac1{243}.$$

The positive root is $1/\sqrt{243}=1/(9\sqrt3)$, because $0<\delta/2<180^\circ$. Consequently,

$$w=\frac{\sqrt3L}{9\sqrt3}=\frac L9 .$$

For $L=500$ nm, the outer vertices are $h=433.0$ nm from the common edge and $w=55.56$ nm apart. As a check, the arc length $h\delta=433.0\times0.12839$ nm is about $55.6$ nm. The arc and the chord nearly coincide because the angle is small.

The rough {111} lattice spacing is $a/\sqrt3=0.21$ nm, so the outer opening is about 270 spacings wide. An angle that looks small is therefore a large mismatch on the atomic scale at the rim.

Near the common edge the situation is different. At distance $r$ the opening is $2r\sin(\delta/2)$, proportional to $r$. It equals one lattice spacing at about $433/270\approx1.6$ nm from the edge. Closer in, the gap is narrower than one lattice spacing, and a picture of two flat faces separated by empty space no longer describes the atoms. The angle $\delta$ is still defined there by the orientations of the rigid crystals.

### (e) Closing the gap by strain

Let $\varphi$ be the angle about the common edge, running from $0$ to $5\theta$ through the five unstrained pieces. Uniform closure maps it to

$$\varphi'=\frac{2\pi}{5\theta}\,\varphi,$$

while the radius $r$ and the position along the edge stay fixed. An arc element of length $r\,d\varphi$ becomes $r\,d\varphi'$. Its relative extension, the hoop strain, is

$$
\kappa=\frac{r\,d\varphi'-r\,d\varphi}{r\,d\varphi}
=\frac{2\pi}{5\theta}-1
=\frac{2\pi-5\theta}{5\theta}
=\frac{\delta}{5\theta}.
$$

Numerically,

$$\kappa=\frac{7.3561^\circ}{352.6439^\circ}=0.0209=2.09\ \text{percent}.$$

Radial lines stay radial and keep their length, so this deformation has no shear between the radial and hoop directions. Each tetrahedron's angle at the common edge grows by $\delta/5=1.471^\circ$, from $70.53^\circ$ to $72^\circ$.

The longitudinal stiffness is the ratio of stress to strain when the transverse dimensions are held fixed, as they are here. Treating it as independent of direction, linear elasticity gives

$$\sigma\approx1200\ \text{GPa}\times0.0209\approx25\ \text{GPa}.$$

This is the stress of the prescribed deformation, not a prediction for a relaxed particle. Free surfaces let the material move radially and along the edge, which changes the stress and makes it non-uniform.

The strain $\kappa$ does not depend on particle size. For this deformation and a fixed particle shape, the elastic energy therefore grows as the volume, $L^3$, whereas the energy of surfaces or boundaries with a fixed energy per area grows as $L^2$. Within this comparison, closure by uniform strain becomes less favourable as the particle grows. The crossover size would require surface or boundary energies, which are not used here.

### Comparison with grown diamond

The edge of 500 nm is a chosen example, not a measured particle size. The lattice parameter and stiffness used above are rough values for diamond. The assumption that the pieces remain rigid and unstrained can fail: a real particle may take up the mismatch by elastic strain, by defects, by an additional boundary, or by a combination of these. Complete elastic closure would reduce the open angle from $7.36^\circ$ to zero, and partial closure would leave a value in between. The calculated $7.36^\circ$ is thus the mismatch to be accommodated, not necessarily the width of a visible crack. The computed values are collected in the numerical output.

## Numbers as computed

```
GEOMETRY
cosine of dihedral angle = 0.333333 (no unit)
dihedral angle theta = 70.5288 degrees
cosine of 72 degrees = 0.309017 (no unit)
five dihedral angles = 352.6439 degrees
six dihedral angles = 423.1727 degrees
exact cosine of gap = 241/243 (no unit)
gap delta = 7.3561 degrees
gap delta = 0.12839 rad
exact (opening/edge)^2 = 1/81 (no unit)
INDEPENDENT COUNT OF UNCOVERED DIRECTIONS
gap with 3600 directions = 7.400 degrees
gap with 36000 directions = 7.360 degrees
shift between meshes = -0.040 degrees
TWIN PLANE
bond-midpoint mirror keeps bonding: True
double-layer mirror keeps bonding: False
EXAMPLE: DIAMOND PARTICLE
chosen edge length = 500 nm
distance from common edge to outer vertex = 433.0 nm
outer opening = 55.56 nm
rough lattice parameter = 0.36 nm
rough {111} lattice spacing = 0.21 nm
opening / lattice spacing = 267 (rough)
NEGLECTED EFFECT: UNIFORM CLOSURE BY STRAIN
angle added per tetrahedron = 1.471 degrees
hoop strain kappa = 2.09 percent
rough longitudinal stiffness = 1200 GPa
rough hoop stress = 25 GPa
```
